# Carbon-vacancy formation energy across the stability range of SiC: test program

```python
"""
Result under test: at fixed charge q and Fermi level, the formation energy of
a carbon vacancy in SiC changes by |dH| across the stability range of SiC,
where dH = e_SiC - e_Si - e_C < 0 is the formation enthalpy per formula unit.

Symbols: e_X     energy of bulk phase X per atom or formula unit (eV)
         mu_C    carbon chemical potential; mu_Si that of silicon (eV)
         E_vac   supercell energy with one C vacancy, by charge q (eV)
         E_V     valence-band edge; E_F Fermi level measured from E_V (eV)
All energies are round model parameters, not data for real silicon carbide.
Independent road: the surroundings of the crystal minimize their total energy
over all phase mixtures at fixed atom numbers, by linear programming.
"""
from functools import lru_cache
import numpy as np
from scipy.constants import N_A, e as elementary_charge
from scipy.optimize import brentq, linprog

e_Si, e_C, e_SiC = -5.0, -9.0, -14.6
cells = 32
E_bulk = cells * e_SiC
E_vac = {0: -453.2, 1: -462.8, 2: -472.2}
E_V = 8.0
E_F = 0.5
tol = 1e-6  # allows for the accuracy of the linear-programming solver

# Each phase: (Si atoms, C atoms, energy) per formula unit
phases = ((1, 0, e_Si), (0, 1, e_C), (1, 1, e_SiC))
e_Si2C = -19.8
phases_extra = phases + ((2, 1, e_Si2C),)
e_SiC_unstable = -13.8
phases_unstable = ((1, 0, e_Si), (0, 1, e_C), (1, 1, e_SiC_unstable))


@lru_cache(maxsize=None)
def lowest_energy(n_si, n_c, phase_set):
    """Lowest total energy of given atom numbers over all phase mixtures."""
    table = np.array(phase_set, dtype=float)
    res = linprog(table[:, 2], A_eq=table[:, :2].T, b_eq=[n_si, n_c],
                  bounds=(0, None), method="highs")
    assert res.success
    return float(res.fun)


def vacancy_energy(q, fermi, surroundings, phase_set=phases):
    """Total-energy change when one C atom moves into the surroundings."""
    n_si, n_c = surroundings
    released = (lowest_energy(n_si, n_c + 1, phase_set)
                - lowest_energy(n_si, n_c, phase_set))
    return E_vac[q] - E_bulk + released + q * (E_V + fermi)


def measured_window(phase_set, step=0.01):
    """Width in mu_C where a system open to carbon settles at Si:C = 1:1."""
    n_si = 10
    n_c = np.arange(0, 21)
    energy = np.array([lowest_energy(n_si, int(n), phase_set) for n in n_c])
    grid = -10.3 + step * (np.arange(160) + 0.5)
    chosen = np.array([n_c[np.argmin(energy - mu * n_c)] for mu in grid])
    return step * np.count_nonzero(chosen == n_si)


C_rich, Si_rich = (10, 20), (20, 10)

# Derived formulas
dH = e_SiC - e_Si - e_C
mu_C_max = e_C
mu_C_min = e_C + dH
mu_Si_at_C_rich = e_SiC - mu_C_max
mu_Si_at_Si_rich = e_SiC - mu_C_min


def formula_energy(q, fermi, mu_C):
    return E_vac[q] - E_bulk + mu_C + q * (E_V + fermi)


# Stability window found by minimization, including a compound that is unstable
window = measured_window(phases)
window_unstable = measured_window(phases_unstable)
dH_unstable = e_SiC_unstable - e_Si - e_C
assert dH < 0 < dH_unstable
assert abs(window - abs(dH)) < 0.011  # one grid step
assert window_unstable == 0

# Formation energies from total-energy differences against the formula
ends = {}
for q in E_vac:
    rich_c = vacancy_energy(q, E_F, C_rich)
    rich_si = vacancy_energy(q, E_F, Si_rich)
    ends[q] = (rich_c, rich_si)
    assert abs(rich_c - formula_energy(q, E_F, mu_C_max)) < tol
    assert abs(rich_si - formula_energy(q, E_F, mu_C_min)) < tol
    assert abs(rich_c - rich_si - abs(dH)) < tol

# Extremes over many compositions of the surroundings
scan = [vacancy_energy(0, E_F, (10, n)) for n in range(1, 20)]
scan_range = max(scan) - min(scan)
assert abs(scan_range - abs(dH)) < tol

# Lowest charge state at each Fermi level shifts by the same amount
for fermi in np.linspace(0.0, 3.0, 13):
    low_c = min(vacancy_energy(q, fermi, C_rich) for q in E_vac)
    low_si = min(vacancy_energy(q, fermi, Si_rich) for q in E_vac)
    assert abs(low_c - low_si - abs(dH)) < tol

# Transition levels as numerical crossings at both ends of the range
levels = {}
for q, q2 in ((2, 1), (1, 0)):
    formula_level = (E_vac[q] - E_vac[q2]) / (q2 - q) - E_V
    crossings = [brentq(lambda x: vacancy_energy(q, x, s)
                        - vacancy_energy(q2, x, s), 0.0, 3.0)
                 for s in (C_rich, Si_rich)]
    assert max(abs(x - formula_level) for x in crossings) < tol
    levels[(q, q2)] = crossings

# A Fermi level that moves with the growth conditions
delta = 0.1
moving_change = (vacancy_energy(2, E_F, C_rich)
                 - vacancy_energy(2, E_F + delta, Si_rich))
assert abs(moving_change - (abs(dH) - 2 * delta)) < tol

# A further stable compound narrows the range
gain = e_Si + e_SiC - e_Si2C
near_Si2C = (11, 10)
extra_change = (vacancy_energy(0, E_F, C_rich, phases_extra)
                - vacancy_energy(0, E_F, near_Si2C, phases_extra))
extra_window = measured_window(phases_extra)
assert gain > 0
assert abs(extra_change - (abs(dH) - gain)) < tol
assert abs(extra_window - (abs(dH) - gain)) < 0.011  # one grid step

kJ_per_mol = abs(dH) * elementary_charge * N_A / 1000

print("INPUTS (round model parameters)")
print(f"e(Si), per atom: {e_Si:.1f} eV")
print(f"e(C), per atom: {e_C:.1f} eV")
print(f"e(SiC), per formula unit: {e_SiC:.1f} eV")
print(f"Formula units in supercell: {cells}")
print(f"E_bulk, perfect supercell: {E_bulk:.1f} eV")
for q in E_vac:
    print(f"E_vac, charge {q:+d}: {E_vac[q]:.1f} eV")
print(f"Valence-band edge E_V: {E_V:.1f} eV")
print(f"Fermi level E_F above E_V: {E_F:.1f} eV")
print("STABILITY RANGE")
print(f"Formation enthalpy dH: {dH:.2f} eV per formula unit")
print(f"|dH| converted: {kJ_per_mol:.1f} kJ/mol")
print(f"C-rich: mu_C = {mu_C_max:.2f} eV, mu_Si = {mu_Si_at_C_rich:.2f} eV")
print(f"Si-rich: mu_C = {mu_C_min:.2f} eV, mu_Si = {mu_Si_at_Si_rich:.2f} eV")
print(f"Window width from mu_C scan (step 0.01 eV): {window:.2f} eV")
print("VACANCY FORMATION ENERGIES (from total-energy differences)")
for q, (rich_c, rich_si) in ends.items():
    print(f"q = {q:+d}: C-rich {rich_c:.2f} eV, Si-rich {rich_si:.2f} eV, "
          f"change {rich_c - rich_si:.2f} eV")
print(f"Range over 19 surroundings, q = 0: {scan_range:.2f} eV")
print("TRANSITION LEVELS above E_V")
for (q, q2), (at_c, at_si) in levels.items():
    print(f"level ({q:+d}/{q2:+d}): C-rich {at_c:.2f} eV, "
          f"Si-rich {at_si:.2f} eV")
print("LIMITS OF THE RESULT")
print(f"Fermi-level rise from C-rich to Si-rich: {delta:.2f} eV")
print(f"Change for q = +2 with that rise: {moving_change:.2f} eV")
print(f"Hypothetical e(Si2C), per formula unit: {e_Si2C:.1f} eV")
print(f"Energy gain of Si + SiC -> Si2C: {gain:.2f} eV")
print(f"Change for q = 0 with Si2C present: {extra_change:.2f} eV")
print(f"Window from scan with Si2C present: {extra_window:.2f} eV")
print(f"Unstable compound: e(SiC) = {e_SiC_unstable:.1f} eV, "
      f"dH = {dH_unstable:+.2f} eV")
print(f"Window from scan for unstable compound: {window_unstable:.2f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (round model parameters)
e(Si), per atom: -5.0 eV
e(C), per atom: -9.0 eV
e(SiC), per formula unit: -14.6 eV
Formula units in supercell: 32
E_bulk, perfect supercell: -467.2 eV
E_vac, charge +0: -453.2 eV
E_vac, charge +1: -462.8 eV
E_vac, charge +2: -472.2 eV
Valence-band edge E_V: 8.0 eV
Fermi level E_F above E_V: 0.5 eV
STABILITY RANGE
Formation enthalpy dH: -0.60 eV per formula unit
|dH| converted: 57.9 kJ/mol
C-rich: mu_C = -9.00 eV, mu_Si = -5.60 eV
Si-rich: mu_C = -9.60 eV, mu_Si = -5.00 eV
Window width from mu_C scan (step 0.01 eV): 0.60 eV
VACANCY FORMATION ENERGIES (from total-energy differences)
q = +0: C-rich 5.00 eV, Si-rich 4.40 eV, change 0.60 eV
q = +1: C-rich 3.90 eV, Si-rich 3.30 eV, change 0.60 eV
q = +2: C-rich 3.00 eV, Si-rich 2.40 eV, change 0.60 eV
Range over 19 surroundings, q = 0: 0.60 eV
TRANSITION LEVELS above E_V
level (+2/+1): C-rich 1.40 eV, Si-rich 1.40 eV
level (+1/+0): C-rich 1.60 eV, Si-rich 1.60 eV
LIMITS OF THE RESULT
Fermi-level rise from C-rich to Si-rich: 0.10 eV
Change for q = +2 with that rise: 0.40 eV
Hypothetical e(Si2C), per formula unit: -19.8 eV
Energy gain of Si + SiC -> Si2C: 0.20 eV
Change for q = 0 with Si2C present: 0.40 eV
Window from scan with Si2C present: 0.40 eV
Unstable compound: e(SiC) = -13.8 eV, dH = +0.20 eV
Window from scan for unstable compound: 0.00 eV
ALL CHECKS PASSED
```
